**Exchange of interface-trap types in C-V curves**

Donor-like traps carry $qN_{it}$ more charge than acceptor-like traps of equal occupancy, where $N_{it}$ is the trap density per area and $q$ the elementary charge. The program solves Poisson's equation for an n-type In2O3 capacitor with oxide capacitance $C_{ox}$. It asserts that donors, acceptors with fixed charge $+qN_{it}$, and a compensated mixed band give equal capacitances. It also asserts that bare acceptors shift the curve by $qN_{it}/C_{ox}$ at 300 and 450 K; the output gives 0.9048 V for both. The numerical curves are compared with the analytic charge balance and series-capacitance formula. A fast voltage ramp gives the same loop for donors and for acceptors with the fixed charge $+qN_{it}$, while a capture coefficient 100 times smaller changes it. Random placement of point charges supports the estimate of lateral potential fluctuations, about 70 mV at the chosen depth of 3 nm with linear screening; the value depends strongly on both.

## Numerical verification

```python
"""
Result under test: for interface traps of density D(E) and occupancy f(E),
donor-like traps (0 filled, + empty) carry exactly q*N_it more charge than
acceptor-like traps (- filled, 0 empty), N_it being the integral of D.
Exchanging the types is therefore undone by a constant fixed charge +q*N_it;
without it the capacitance-voltage curve shifts rigidly by q*N_it/C_ox.
Symbols: phi0 = surface potential (bulk = 0), V = gate voltage minus the
work-function difference, C_lf / C_hf = capacitance with traps following /
frozen. SI units inside, energies in eV where divided by the thermal voltage.
Electrons obey Boltzmann statistics; holes are left out (wide gap).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar, h_planck = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0

# Rough typical In2O3 values and a model gate oxide
temperature, hot = 300.0, 450.0
gap, mass, doping = 2.8, 0.2 * m0, 1e23
eps_s, eps_ox, t_ox = 9 * eps0, 8 * eps0, 20e-9
c_ox = eps_ox / t_ox
n_it, trap_depth, trap_width = 2e16, 0.40, 0.10
sigma_capture = 1e-19
barrier, mass_ox = 2.5, 0.3 * m0

depth = np.linspace(0.0, 0.8, 161)
traps = np.exp(-0.5 * ((depth - trap_depth) / trap_width) ** 2)
traps *= n_it / traps.sum()
none = np.zeros_like(traps)


def band_density(T):
    return 2 * (2 * np.pi * mass * kB * T / h_planck**2) ** 1.5


def fermi_gap(T):
    """Conduction-band edge minus Fermi level in the bulk, eV."""
    return kB * T / q * np.log(band_density(T) / doping)


def occupancy(phi0, T):
    vt = kB * T / q
    return 1 / (1 + np.exp((-depth + fermi_gap(T) - phi0) / vt))


def interface_charge(phi0, device, T):
    """Charge counted state by state, and its derivative."""
    donors, acceptors, fixed = device
    f = occupancy(phi0, T)
    charge = q * np.sum(donors * (1 - f)) - q * np.sum(acceptors * f) + fixed
    slope = -q * np.sum((donors + acceptors) * f * (1 - f)) / (kB * T / q)
    return charge, slope


# Discretized Poisson equation in the semiconductor
s = np.linspace(0, 1, 501)
mesh = 250e-9 * (0.2 * s + 0.8 * s**2)
spacing = np.diff(mesh)
box = np.zeros_like(mesh)
box[:-1] += spacing / 2
box[1:] += spacing / 2


def solve_poisson(V, device, T, guess, frozen=None):
    phi, vt = guess.copy(), kB * T / q
    link = eps_s / spacing
    for _ in range(200):
        electrons = doping * np.exp(phi / vt)
        residual = q * (doping - electrons) * box
        flux = link * np.diff(phi)
        residual[:-1] += flux
        residual[1:] -= flux
        if frozen is None:
            charge, slope = interface_charge(phi[0], device, T)
        else:
            charge, slope = frozen, 0.0
        residual[0] += c_ox * (V - phi[0]) + charge
        diagonal = -q * electrons / vt * box
        diagonal[:-1] -= link
        diagonal[1:] -= link
        diagonal[0] += slope - c_ox
        bands = np.zeros((3, len(phi)))
        bands[0, 1:] = link
        bands[1] = diagonal
        bands[2, :-1] = link
        residual[-1], bands[1, -1], bands[2, -2] = 0.0, 1.0, 0.0
        step = solve_banded((1, 1), bands, -residual)
        phi += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-11:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def sweep(voltages, device, T=temperature):
    """Surface potential, C_lf and C_hf from differences of gate charge."""
    phi, dv, rows = np.zeros_like(mesh), 2e-3, []
    for V in voltages:
        phi = solve_poisson(V, device, T, phi)
        held = interface_charge(phi[0], device, T)[0]
        caps = []
        for frozen in (None, held):
            up = solve_poisson(V + dv, device, T, phi, frozen)[0]
            down = solve_poisson(V - dv, device, T, phi, frozen)[0]
            caps.append(c_ox * (2 * dv - up + down) / (2 * dv))
        rows.append((phi[0], *caps))
    return np.array(rows).T


def semiconductor_charge(phi0, T=temperature):
    u = phi0 * q / (kB * T)
    root = np.sqrt(2 * eps_s * kB * T * doping * max(np.expm1(u) - u, 0.0))
    return -np.sign(phi0) * root


volts = np.linspace(0.4, -2.0, 97)
donor_device = (traps, none, 0.0)
bare_acceptor = (none, traps, 0.0)
compensated = (none, traps, q * n_it)
deep_donors = np.where(depth > trap_depth + 1e-9, traps, 0.0)
mixed = (deep_donors, traps - deep_donors, q * (n_it - deep_donors.sum()))

donor = sweep(volts, donor_device)
acceptor = sweep(volts, compensated)
mixture = sweep(volts, mixed)
bare = sweep(volts, bare_acceptor)
worst = max(np.max(np.abs(acceptor[1:] / donor[1:] - 1)),
            np.max(np.abs(mixture[1:] / donor[1:] - 1)))
assert worst < 1e-6
assert np.max(np.abs(bare[1] / donor[1] - 1)) > 0.05

# Discretized device against the analytic charge balance and series rule
vt = kB * temperature / q
voltage_error = cap_error = 0.0
trap_cap = []
for V, (phi0, c_lf, c_hf) in zip(volts, acceptor.T):
    f = occupancy(phi0, temperature)
    q_s = semiconductor_charge(phi0)
    total = q_s + q * n_it - q * np.sum(traps * f)
    voltage_error = max(voltage_error, abs(phi0 - total / c_ox - V))
    c_it = q * np.sum(traps * f * (1 - f)) / vt
    trap_cap.append(c_it)
    if abs(phi0) > 1e-3:
        c_s = -eps_s * q * doping * np.expm1(phi0 / vt) / q_s
        low = 1 / (1 / c_ox + 1 / (c_s + c_it))
        high = 1 / (1 / c_ox + 1 / c_s)
        cap_error = max(cap_error, abs(low / c_lf - 1), abs(high / c_hf - 1))
assert voltage_error < 2e-3
assert cap_error < 5e-3


def high_low_density(curves):
    low, high = curves[1], curves[2]
    return (1 / (1 / low - 1 / c_ox) - 1 / (1 / high - 1 / c_ox)) / q


trap_cap = np.array(trap_cap)
found_d, found_a = high_low_density(donor), high_low_density(acceptor)
strong = trap_cap > 0.1 * trap_cap.max()
assert np.allclose(found_d[strong], trap_cap[strong] / q, rtol=0.02)
assert np.allclose(found_a[strong], found_d[strong], rtol=1e-4)


def curve_shift(T):
    """Voltage distance at equal C_hf between separately swept devices."""
    other = np.linspace(1.35, -1.13, 101)
    first = sweep(volts, donor_device, T)[2]
    second = sweep(other, bare_acceptor, T)[2]
    low, high = max(first[-1], second[-1]), min(first[0], second[0])
    levels = low + (high - low) * np.linspace(0.15, 0.85, 8)
    return (CubicSpline(second[::-1], other[::-1])(levels)
            - CubicSpline(first[::-1], volts[::-1])(levels))


shift_formula = q * n_it / c_ox
shift_room, shift_hot = curve_shift(temperature), curve_shift(hot)
assert np.max(np.abs(shift_room - shift_formula)) < 2e-3
assert np.max(np.abs(shift_hot - shift_formula)) < 2e-3


# Spin weights follow the electron count on the orbital, not the trap type.
# Example: donor switching 0 to 1 electron (weights: empty 1, filled 2),
# acceptor switching 1 to 2 electrons (weights: empty 2, filled 1)
def filled_donor(x):
    return 2 * np.exp(-x) / (1 + 2 * np.exp(-x))


def filled_acceptor(x):
    return np.exp(-x) / (2 + np.exp(-x))


spin_shift = vt * (brentq(lambda x: filled_donor(x) - 0.5, -5, 5)
                   - brentq(lambda x: filled_acceptor(x) - 0.5, -5, 5))
assert abs(spin_shift - vt * np.log(4)) < 1e-9
x_test = np.linspace(-8, 8, 33)
assert np.allclose(filled_donor(x_test),
                   filled_acceptor(x_test - spin_shift / vt), atol=1e-9)

# Fast ramp: the variable is the density of charged traps of each type
n_c = band_density(temperature)
v_thermal = np.sqrt(3 * kB * temperature / mass)
ramp_time = 2.4e-3


def ramp(is_donor, fixed, steps, capture_scale=1.0):
    capture = sigma_capture * v_thermal * capture_scale
    emission = capture * n_c * np.exp(-depth / vt)
    down = np.linspace(0.4, -2.0, steps + 1)
    path = np.concatenate([down, down[-2::-1]])
    charged, history = none.copy(), []
    sign = 1 if is_donor else -1

    def advance(phi0, dt):
        filling = capture * doping * np.exp(phi0 / vt)
        gain = emission if is_donor else filling
        return (charged + dt * gain * traps) / (1 + dt * (filling + emission))

    for i, V in enumerate(path):
        dt = 1e9 if i == 0 else ramp_time / steps

        def balance(phi0):
            return (c_ox * (V - phi0) + semiconductor_charge(phi0) + fixed
                    + sign * q * np.sum(advance(phi0, dt)))

        phi0 = brentq(balance, -5.0, 0.6, xtol=1e-12)
        charged = advance(phi0, dt)
        history.append(phi0)
    return np.array(history)


def loop_opening(history):
    return np.max(np.abs(history - history[::-1]))


ramp_donor = ramp(True, 0.0, 1200)
ramp_acceptor = ramp(False, q * n_it, 1200)
ramp_slow = ramp(False, q * n_it, 1200, 0.01)
opening = loop_opening(ramp_donor)
ramp_difference = np.max(np.abs(ramp_donor - ramp_acceptor))
slow_difference = np.max(np.abs(ramp_donor - ramp_slow))
assert ramp_difference < 1e-7
assert opening > 0.02 and slow_difference > 0.02
assert abs(loop_opening(ramp(True, 0.0, 600)) / opening - 1) < 0.05

# Lateral fluctuations from random point charges, linear screening
debye = np.sqrt(eps_s * vt / (q * doping))
view = 3e-9


def kernel(k):
    """Fourier potential of one interface charge at depth 'view'."""
    k = np.maximum(k, 1e3)
    kappa = np.sqrt(k**2 + 1 / debye**2)
    return q * np.exp(-kappa * view) / (
        eps_s * kappa + eps_ox * k / np.tanh(k * t_ox))


k_test, dz = 1e8, 1e-10
middle = (np.arange(1700) + 0.5) * dz - t_ox
eps_mid = np.where(middle < 0, eps_ox, eps_s)
loss = eps_mid * (k_test**2 + (middle > 0) / debye**2)
bands = np.zeros((3, 1699))
bands[0, 1:] = eps_mid[1:-1] / dz**2
bands[2, :-1] = eps_mid[1:-1] / dz**2
bands[1] = (-(eps_mid[:-1] + eps_mid[1:]) / dz**2
            - (loss[:-1] + loss[1:]) / 2)
source = np.zeros(1699)
i_face = round(t_ox / dz) - 1
source[i_face] = -q / dz
potential = solve_banded((1, 1), bands, source)
assert abs(potential[i_face + round(view / dz)] / kernel(k_test) - 1) < 0.01

k_grid = np.linspace(1e5, 1e10, 40001)
fluctuation = np.sqrt(2 * n_it * trapezoid(
    k_grid * kernel(k_grid) ** 2, k_grid) / (2 * np.pi))
rng, cells, cell = np.random.default_rng(5), 512, 1e-9
k_axis = 2 * np.pi * np.fft.fftfreq(cells, cell)
k_plane = np.hypot(k_axis[:, None], k_axis[None, :])
pairs, variances = round(n_it * (cells * cell) ** 2), []
for _ in range(8):
    density = np.zeros(cells * cells)
    np.add.at(density, rng.integers(0, cells**2, pairs), 1 / cell**2)
    np.add.at(density, rng.integers(0, cells**2, pairs), -1 / cell**2)
    plane = np.fft.fft2(density.reshape(cells, cells)) * kernel(k_plane)
    variances.append(np.var(np.fft.ifft2(plane).real))
sampled = np.sqrt(np.mean(variances))
assert abs(sampled / fluctuation - 1) < 0.07

# Sizes of other neglected effects
phi_top, phi_bottom = donor[0].max(), donor[0].min()
oxide_drop = np.max(np.abs(volts - donor[0]))
field_s = abs(semiconductor_charge(phi_bottom)) / eps_s
eta = (phi_top - fermi_gap(temperature)) / vt
fermi_integral = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]
degeneracy = fermi_integral / np.exp(eta)
field_top = abs(semiconductor_charge(phi_top)) / eps_s
confinement = -ai_zeros(1)[0][0] * (
    (q * field_top * hbar) ** 2 / (2 * mass)) ** (1 / 3) / q
wkb = 2 * t_ox / hbar * quad(lambda x: np.sqrt(
    2 * mass_ox * q * max(barrier - oxide_drop * x, 0.0)), 0, 1)[0]
rate = sigma_capture * v_thermal * n_c
time_band = np.exp(trap_depth / vt) / rate
time_midgap = np.exp(gap / 2 / vt) / rate

print(f"temperature: {temperature:.0f} K; hot case: {hot:.0f} K")
print(f"In2O3 gap (rough): {gap:.1f} eV")
print(f"In2O3 relative permittivity (rough): {eps_s/eps0:.0f}")
print(f"In2O3 electron mass (rough): {mass/m0:.2f} m0")
print(f"doping: {doping*1e-6:.1e} cm^-3")
print(f"oxide thickness: {t_ox*1e9:.0f} nm")
print(f"oxide relative permittivity: {eps_ox/eps0:.0f}")
print(f"oxide capacitance: {c_ox*100:.4f} uF/cm2")
print(f"trap density N_it: {n_it*1e-4:.1e} cm^-2")
print(f"trap band depth, width: {trap_depth:.2f}, {trap_width:.2f} eV")
print(f"bulk Ec - EF: {fermi_gap(temperature):.4f} eV")
print(f"compensating charge q*N_it: {q*n_it*100:.4f} uC/cm2")
print(f"shift formula q*N_it/C_ox: {shift_formula:.4f} V")
print(f"shift from curves, 300 K: {shift_room.min():.4f} to "
      f"{shift_room.max():.4f} V")
print(f"shift from curves, 450 K: {shift_hot.min():.4f} to "
      f"{shift_hot.max():.4f} V")
print("V (V) | phi0 (V) | C_lf donor, acceptor+fixed, bare acceptor (uF/cm2)")
for i in (16, 36, 56, 76):
    print(f"{volts[i]:5.2f} | {donor[0, i]:7.4f} | {donor[1, i]*100:.4f}, "
          f"{acceptor[1, i]*100:.4f}, {bare[1, i]*100:.4f}")
print(f"largest relative C difference, compensated: {worst:.0e}")
print(f"mixed band: donors {deep_donors.sum()*1e-4:.3e} cm^-2")
print(f"mixed band: fixed charge {mixed[2]/q*1e-4:.3e} q/cm2")
print(f"Poisson vs formula: V error {voltage_error*1e3:.3f} mV")
print(f"Poisson vs formula: C error {cap_error*100:.3f} %")
print(f"high-low peak, donor: {found_d[strong].max()*1e-4:.3e} /(cm2 eV)")
print(f"high-low peak, acceptor: {found_a[strong].max()*1e-4:.3e} /(cm2 eV)")
true_peak = n_it / (trap_width * np.sqrt(2 * np.pi))
print(f"true peak of D: {true_peak*1e-4:.3e} /(cm2 eV)")
print(f"spin-degeneracy level shift: {spin_shift*1e3:.2f} meV")
print(f"capture cross-section: {sigma_capture*1e4:.0e} cm2")
print(f"ramp time per branch: {ramp_time*1e3:.1f} ms")
print(f"ramp loop opening in phi0: {opening:.3f} V")
print(f"ramp donor vs acceptor+fixed: {ramp_difference:.0e} V")
print(f"same with capture 100x slower: {slow_difference:.3f} V")
print(f"emission time at trap-band centre: {time_band:.1e} s")
print(f"emission time at midgap: {time_midgap:.1e} s")
print(f"phi0 range of sweep: {phi_bottom:.3f} to {phi_top:.3f} V")
print(f"largest oxide field: {oxide_drop/t_ox*1e-8:.3f} MV/cm")
print(f"largest depletion field: {field_s*1e-8:.3f} MV/cm")
print(f"model oxide barrier, mass: {barrier:.1f} eV, {mass_ox/m0:.1f} m0")
print(f"tunnelling exponent (WKB): {wkb:.0f}")
print(f"Fermi/Boltzmann density at top phi0: {degeneracy:.3f}")
print(f"triangular-well estimate at top phi0: {confinement*1e3:.0f} meV")
print(f"thermal energy kT: {vt*1e3:.2f} meV")
print(f"Debye length: {debye*1e9:.1f} nm; viewing depth: {view*1e9:.0f} nm")
print(f"random-charge potential spread: {fluctuation*1e3:.0f} mV")
print(f"same from random placement: {sampled*1e3:.0f} mV")
print("tests ok")
```

It prints:

```
temperature: 300 K; hot case: 450 K
In2O3 gap (rough): 2.8 eV
In2O3 relative permittivity (rough): 9
In2O3 electron mass (rough): 0.20 m0
doping: 1.0e+17 cm^-3
oxide thickness: 20 nm
oxide relative permittivity: 8
oxide capacitance: 0.3542 uF/cm2
trap density N_it: 2.0e+12 cm^-2
trap band depth, width: 0.40, 0.10 eV
bulk Ec - EF: 0.0804 eV
compensating charge q*N_it: 0.3204 uC/cm2
shift formula q*N_it/C_ox: 0.9048 V
shift from curves, 300 K: 0.9048 to 0.9048 V
shift from curves, 450 K: 0.9048 to 0.9048 V
V (V) | phi0 (V) | C_lf donor, acceptor+fixed, bare acceptor (uF/cm2)
 0.00 |  0.0006 | 0.2381, 0.2381, 0.2778
-0.50 | -0.1958 | 0.2463, 0.2463, 0.2589
-1.00 | -0.3161 | 0.2788, 0.2788, 0.0877
-1.50 | -0.4365 | 0.2439, 0.2439, 0.0647
largest relative C difference, compensated: 4e-13
mixed band: donors 9.801e+11 cm^-2
mixed band: fixed charge 1.020e+12 q/cm2
Poisson vs formula: V error 0.084 mV
Poisson vs formula: C error 0.008 %
high-low peak, donor: 7.255e+12 /(cm2 eV)
high-low peak, acceptor: 7.255e+12 /(cm2 eV)
true peak of D: 7.979e+12 /(cm2 eV)
spin-degeneracy level shift: 35.84 meV
capture cross-section: 1e-15 cm2
ramp time per branch: 2.4 ms
ramp loop opening in phi0: 0.077 V
ramp donor vs acceptor+fixed: 4e-16 V
same with capture 100x slower: 0.284 V
emission time at trap-band centre: 8.9e-05 s
emission time at midgap: 5.6e+12 s
phi0 range of sweep: -0.720 to 0.082 V
largest oxide field: 0.640 MV/cm
largest depletion field: 0.167 MV/cm
model oxide barrier, mass: 2.5 eV, 0.3 m0
tunnelling exponent (WKB): 152
Fermi/Boltzmann density at top phi0: 0.758
triangular-well estimate at top phi0: 79 meV
thermal energy kT: 25.85 meV
Debye length: 11.3 nm; viewing depth: 3 nm
random-charge potential spread: 68 mV
same from random placement: 69 mV
tests ok
```
